Dyson orbitals, pole strengths and their bounds

A Dyson orbital is the overlap of an N-electron state with one state of the (N−1)-electron ion. Its squared norm, the pole strength, lies between 0 and 1, and the pole strengths of all ionic states add up to N. Both statements, and the one-electron equation that the Dyson orbitals obey, are derived here and then evaluated for a model of the Be atom.


1. Premises and conventions

The one-electron space is spanned by a finite set of orthonormal spin orbitals φ_p, with annihilation operators a_p that obey {a_p, a†_q} = δ_pq and {a_p, a_q} = 0. All states live in the Fock space of this set, so every spectrum is discrete. The sign ∑ denotes a sum; Σ(z), with its argument, denotes the self-energy. The Hamiltonian is Hermitian and conserves the electron number:

H = ∑_pq h_pq a†_p a_q + ½ ∑_pqrs ⟨pq|rs⟩ a†_p a†_q a_s a_r

In ⟨pq|rs⟩ electron 1 occupies φ_p and φ_r, electron 2 occupies φ_q and φ_s.

|Ψ⟩ is a normalised N-electron eigenstate with energy E₀. The states |n⟩ form a complete orthonormal set of (N−1)-electron eigenstates with energies E_n, and the states |k⟩ form such a set for N+1 electrons, with energies E_k. Define

removal: g_n(p) = ⟨n|a_p|Ψ⟩, ε_n = E₀ − E_n
addition: f_k(p) = ⟨Ψ|a_p|k⟩, ε_k = E_k − E₀

The ionisation energy into state n is −ε_n. In coordinates, x standing for position and spin, the Dyson orbital is g_n(x) = ∑_p g_n(p) φ_p(x). The field operator ψ(x) = ∑_p φ_p(x) a_p turns the wave function Ψ(x₁,…,x_N) into √N Ψ(x,x₂,…,x_N). Hence

g_n(x) = √N ∫ Ψ_n*(x₂,…,x_N) Ψ(x,x₂,…,x_N) dx₂…dx_N

The pole strength is P_n = ∑_p |g_n(p)|² = ∫ |g_n(x)|² dx. As a squared norm it cannot be negative.


2. Sum rule

Multiply one amplitude by the conjugate of another and sum over all ionic states. Since g_n(q)* = ⟨Ψ|a†_q|n⟩ and ∑_n |n⟩⟨n| = 1 in the (N−1)-electron space,

∑_n g_n(p) g_n(q)* = ⟨Ψ|a†_q a_p|Ψ⟩ = γ_pq   (1)

This is the one-particle density matrix. Its trace is the expectation value of the number operator, so

∑_n P_n = N   (2)

The sum includes every ionic state, satellites too, and counts each member of a degenerate level.


3. Upper bound from the Pauli principle

Let P_n > 0 and let ĝ = g_n/√P_n be the normalised Dyson orbital. The operator b = ∑_p ĝ(p)* a_p removes an electron from ĝ. It satisfies b² = 0 and {b, b†} = ∑_p |ĝ(p)|² = 1. Therefore

(b†b)² = b†(1 − b†b)b = b†b

so b†b is a projector and its expectation value is at most 1. The amplitude for reaching |n⟩ with b is

⟨n|b|Ψ⟩ = ∑_p ĝ(p)* g_n(p) = √P_n

The Cauchy–Schwarz inequality with the unit vector |n⟩ gives

P_n = |⟨n|b|Ψ⟩|² ≤ ⟨Ψ|b†b|Ψ⟩ ≤ 1   (3)

The middle term is ∑_pq ĝ(p)* γ_pq ĝ(q), the occupation of ĝ in Ψ. It cannot exceed the largest eigenvalue of γ, so no pole strength exceeds the largest natural occupation number. Together, (2) and (3) require at least N ionic states with nonzero strength. If one of them has a strength below 1, at least N+1 are needed.


4. Green's function as a block of a larger resolvent

For z off the real axis define

G_pq(z) = ∑_n g_n(p) g_n(q)*/(z − ε_n) + ∑_k f_k(p) f_k(q)*/(z − ε_k)   (4)

Collect the removal and addition amplitudes as the columns of one matrix V, and the corresponding ε_n and ε_k in a diagonal matrix D. Then G(z) = V(z − D)⁻¹V†. Columns that vanish add nothing and may be dropped.

Completeness of both sets of states gives

(VV†)_pq = ⟨Ψ|a†_q a_p + a_p a†_q|Ψ⟩ = δ_pq   (5)

The rows of V are thus orthonormal. Add further orthonormal rows Y until V and Y together form a square unitary matrix U, and set K = UDU†. This K is Hermitian. Because (z − K)⁻¹ = U(z − D)⁻¹U†, its upper left block is G(z).

Write K in blocks, index 1 for the spin orbitals and index 2 for the added rows. If B is the lower left block of the resolvent, the first block column of (z − K)(z − K)⁻¹ = 1 reads

(z − K₁₁)G − K₁₂B = 1
−K₂₁G + (z − K₂₂)B = 0

The second line gives B = (z − K₂₂)⁻¹K₂₁G. Inserted into the first, it yields

G(z)⁻¹ = z − F − Σ(z), F = K₁₁, Σ(z) = K₁₂(z − K₂₂)⁻¹K₂₁   (6)

If V is already square, there are no added rows and Σ(z) = 0.


5. What F is

From K = UDU† follows F = VDV†. The eigenvalue equations of H give

⟨n|[a_p, H]|Ψ⟩ = (E₀ − E_n) g_n(p) = ε_n g_n(p)
⟨Ψ|[a_p, H]|k⟩ = (E_k − E₀) f_k(p) = ε_k f_k(p)

Multiplying by the conjugate amplitudes and summing over states, as in (5), turns F into an expectation value:

F_pt = ⟨Ψ|{[a_p, H], a†_t}|Ψ⟩

The anticommutation rules and the symmetry ⟨pq|rs⟩ = ⟨qp|sr⟩ give

[a_p, H] = ∑_r h_pr a_r + ∑_qrs ⟨pq|rs⟩ a†_q a_s a_r

For the second term, move a†_t to the left through a_s a_r:

a_s a_r a†_t = δ_rt a_s − δ_st a_r + a†_t a_s a_r

After multiplication by a†_q from the left, the last product cancels against a†_t a†_q a_s a_r, because a†_q a†_t = −a†_t a†_q. What remains is

F_pt = h_pt + ∑_qs (⟨pq|ts⟩ − ⟨pq|st⟩) γ_sq   (7)

F is the Fock operator built with the density matrix of Ψ itself. If F is built with another density matrix instead, the difference is a constant matrix that moves into Σ(z) and leaves its derivative unchanged.


6. Dyson equation and pole strength

Column n of U has an upper part g_n and a lower part y_n. Since KU = UD, this column is an eigenvector of K with eigenvalue ε_n:

F g_n + K₁₂ y_n = ε_n g_n
K₂₁ g_n + K₂₂ y_n = ε_n y_n

Assume that ε_n is no eigenvalue of K₂₂. The second line then gives y_n = (ε_n − K₂₂)⁻¹K₂₁ g_n, and the first becomes

[F + Σ(ε_n)] g_n = ε_n g_n   (8)

Here g_n cannot vanish, since y_n would vanish with it, while the column has unit length. That unit length also fixes the norm of g_n:

1 = g_n†g_n + y_n†y_n = P_n + g_n†K₁₂(ε_n − K₂₂)⁻²K₂₁ g_n

Differentiating (6) gives Σ′(ω) = −K₁₂(ω − K₂₂)⁻²K₂₁. Let ⟨Σ′⟩ = ĝ†Σ′(ε_n)ĝ be the average in the normalised Dyson orbital. The last term of the norm condition is then −P_n⟨Σ′⟩, so

P_n = 1/(1 − ⟨Σ′⟩)   (9)

The average equals minus the squared length of (ε_n − K₂₂)⁻¹K₂₁ĝ, hence ⟨Σ′⟩ ≤ 0 and 0 < P_n ≤ 1. This agrees with (3). The value 1 is reached when K₂₁ĝ = 0, that is, when the orbital does not couple to the added rows.


7. Where the Dyson orbital enters photoemission

Let the light act through d = ∑_pq d_pq a†_p a_q. Take as final state a†_k|n⟩, an ion in state n plus an electron in a spin orbital φ_k that is empty in Ψ, so that a_k|Ψ⟩ = 0. From a_k d = d a_k + ∑_q d_kq a_q follows

⟨n|a_k d|Ψ⟩ = ∑_q d_kq g_n(q)

The transition amplitude is a one-electron matrix element between the Dyson orbital and φ_k. For two ionic states whose normalised Dyson orbitals coincide, the squared amplitudes into the same φ_k stand in the ratio of the pole strengths.


8. Illustration: the 2s electron of Be with 2s²–2p² mixing

Model. The 1s shell stays filled, and two valence electrons occupy 2s and the three real orbitals 2p_i. The one-electron energies e_s and e_p contain the field of the nucleus and the 1s shell. All energies are assumed parameters of the model:

e_s = −18 eV, e_p = −14 eV
Coulomb integrals: J_ss = 9 eV, J_sp = 9 eV, J_pp = 9 eV (both electrons in the same 2p_i)
Exchange integrals: K_sp = 1.8 eV, K_pp = 0.5 eV (two different 2p_i)

Neutral atom. The ¹S states are built from |s²⟩ and |p²⟩ = (|x²⟩ + |y²⟩ + |z²⟩)/√3, where each ket holds a pair of opposite spins in one orbital. For real orbitals the integral that moves a pair from one orbital to another equals the exchange integral. The energies and the coupling are therefore

E_s = 2e_s + J_ss = −27.0 eV
E_p = 2e_p + J_pp + 2K_pp = −18.0 eV
W = √3 K_sp = 3.12 eV

With δ = (E_p − E_s)/2 and R = √(δ² + W²), the lower state Ψ = c_s|s²⟩ + c_p|p²⟩ has

E₀ = (E_s + E_p)/2 − R = −28.0 eV

Its eigenvalue equation gives c_p/c_s = −(R − δ)/W. With W² = (R − δ)(R + δ) and normalisation,

c_s² = (1 + δ/R)/2 = 0.911, c_p² = (1 − δ/R)/2 = 0.0890

Ionic states. Removing 2s↑ leaves the ion with one electron in 2s↓. The amplitude is c_s, so the pole strength is c_s² and

ε₁ = E₀ − e_s = −9.97 eV

Removing a 2p electron of given orbital and spin leaves an ion with one 2p electron. The pole strength is c_p²/3 = 0.0297, and the pole lies at E₀ − e_p = −14.0 eV. This satellite exists because of the 2p² part of Ψ.

The same result from the self-energy. Adding 2s↑ to Ψ is possible in the |p²⟩ part alone, with amplitude c_p. The three-electron state 2s↑p² so formed is an eigenstate: with L = 0, S = ½ and even parity, the model space has no other state of this spin projection. One 2s↑ electron meets a 2p pair, which gives two Coulomb terms and one exchange term:

E₃ = e_s + E_p + 2J_sp − K_sp
ε₂ = E₃ − E₀ = 8.17 eV

By spin and orbital symmetry the 2s↑ row of V has these two entries, c_s and c_p, and no other spin orbital shares their columns. One added row (−c_p, c_s) completes the unitary matrix, and K = UDU† gives

K₁₂ = c_s c_p (ε₂ − ε₁)
K₂₂ = c_p² ε₁ + c_s² ε₂ = 6.56 eV

Equation (7), with occupation c_s² of 2s↓ and c_p²/3 of each 2p spin orbital, gives

F = e_s + J_ss c_s² + (2J_sp − K_sp) c_p² = −8.36 eV

The self-energy at the pole is Σ(ε₁) = K₁₂²/(ε₁ − K₂₂) = −1.62 eV, and F + Σ(ε₁) = −9.97 eV reproduces ε₁, as (8) demands. The derivative follows from ε₁ − K₂₂ = −c_s²(ε₂ − ε₁):

Σ′(ε₁) = −K₁₂²/(ε₁ − K₂₂)² = −c_p²/c_s² = −0.0977

Equation (9) then gives P = 1/(1 + c_p²/c_s²) = c_s² = 0.911, the value found from the wave function.

Sum rule. Two spin directions of 2s and six 2p spin orbitals contribute

2c_s² + 6·c_p²/3 = 2

The two filled 1s spin orbitals have γ = 1 each. By (1), the ionic states with a 1s hole supply the remaining 2, and the total is N = 4. The mixing thus moves a strength of 2c_p² = 0.178 from the 2s line to the 2p satellite.